# Sign reversal of real electronic states around a conical intersection: verification in Python

```python
"""
Result under test: for a real two-state Hamiltonian
    H = mean*1 + A*sigma_z + B*sigma_x
each continuous real eigenvector changes sign on a loop that encloses one
linear conical intersection (A = B = 0) once; the geometric phase is pi.
Symbols: W = sqrt(A^2+B^2) is half the gap; phi = mixing angle, with
A = W cos(phi), B = W sin(phi); theta = angle travelled on the loop;
x = O-H stretch and y = out-of-plane H displacement from the crossing, in nm.
Energies are in eV and times in fs. Model values are rough, for a phenol side group.
"""
import cmath
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh
from scipy.optimize import minimize

rng = np.random.default_rng(7)
HBAR = const.hbar / const.e * 1e15          # eV fs
E_CROSS = 5.3                               # eV above the ground state
MEAN_SLOPE, G, H_C = 5.0, 20.0, 5.0         # eV/nm
RADIUS = 0.02                               # nm
N = 4000
theta = 2 * np.pi * np.arange(N) / N


def circle(x0, y0, r):
    return x0 + r * np.cos(theta), y0 + r * np.sin(theta)


def two_state(A, B, mean=0.0, delta=0.0):
    """Stack of 2x2 matrices; delta multiplies sigma_y (broken reality)."""
    dtype = complex if delta else float
    M = np.zeros((len(A), 2, 2), dtype=dtype)
    M[:, 0, 0], M[:, 1, 1] = mean + A, mean - A
    M[:, 0, 1] = B - 1j * delta if delta else B
    M[:, 1, 0] = B + 1j * delta if delta else B
    return M


def loop_signs(stack):
    """Sign acquired by every real eigenvector after one closed loop."""
    vec = np.linalg.eigh(stack)[1]
    ov = np.einsum('kij,kij->kj', vec, np.roll(vec, -1, axis=0))
    assert np.min(np.abs(ov)) > 0.95, "loop too coarse for continuity"
    return np.prod(np.sign(ov), axis=0).astype(int)


def loop_phase(stack, state=0):
    """Geometric phase from overlaps, with random phases on all vectors."""
    vec = np.linalg.eigh(stack)[1][:, :, state].astype(complex)
    vec = vec * np.exp(2j * np.pi * rng.random(len(vec)))[:, None]
    ov = np.sum(vec.conj() * np.roll(vec, -1, axis=0), axis=1)
    return -cmath.phase(np.prod(ov / np.abs(ov)))


# --- sign reversal for random linear cones; winding equals sign of determinant
xs, ys = circle(0, 0, 1.0)
tested = 0
while tested < 20:
    a, b, tilt = rng.normal(size=(3, 2))
    det = a[0] * b[1] - a[1] * b[0]
    if abs(det) < 0.2:
        continue
    A, B = a[0] * xs + a[1] * ys, b[0] * xs + b[1] * ys
    ang = np.unwrap(np.arctan2(np.r_[B, B[0]], np.r_[A, A[0]]))
    assert round((ang[-1] - ang[0]) / (2 * np.pi)) == np.sign(det)
    signs = loop_signs(two_state(A, B, tilt[0] * xs + tilt[1] * ys))
    assert list(signs) == [-1, -1]
    tested += 1

# --- non-circular loop, loop beside the cone, quadratic touching
wavy = RADIUS * (1 + 0.4 * np.cos(3 * theta))
wavy_signs = loop_signs(two_state(G * wavy * np.cos(theta),
                                  H_C * wavy * np.sin(theta)))
assert list(wavy_signs) == [-1, -1]
xo, yo = circle(0.05, 0, RADIUS)
outside = loop_signs(two_state(G * xo, H_C * yo))
assert list(outside) == [1, 1]
touching = loop_signs(two_state(xs**2 - ys**2, 2 * xs * ys))
assert list(touching) == [1, 1]

# --- five states: only the two that intersect change sign
D = np.diag([0.0, 0.0, 1.5, -2.0, 3.0])
M1, M2 = rng.normal(size=(2, 5, 5)) * 0.5
M1, M2 = (M1 + M1.T) / 2, (M2 + M2.T) / 2
M1[:2, :2] = [[1.0, 0.3], [0.3, -1.0]]
M2[:2, :2] = [[0.2, 1.0], [1.0, -0.2]]
x5, y5 = circle(0, 0, 0.02)
five = loop_signs(D + x5[:, None, None] * M1 + y5[:, None, None] * M2)
assert list(five) == [1, -1, -1, 1, 1]

# --- worked example: follow the lower state, compare with half-angle formula
x, y = circle(0, 0, RADIUS)
A, B = G * x, H_C * y
W = np.hypot(A, B)
stack = two_state(A, B, E_CROSS + MEAN_SLOPE * x)
vals, vecs = np.linalg.eigh(stack)
low = np.concatenate([vecs[:, :, 0], vecs[:1, :, 0]])
if low[0, 1] < 0:
    low = -low
for k in range(1, N + 1):
    if low[k] @ low[k - 1] < 0:
        low[k] = -low[k]
phi = np.unwrap(np.arctan2(np.r_[B, B[0]], np.r_[A, A[0]]))
half_angle = np.column_stack([-np.sin(phi / 2), np.cos(phi / 2)])
assert np.max(np.abs(low - half_angle)) < 1e-9
assert np.allclose(low[-1], -low[0], atol=1e-10)
example_signs = loop_signs(stack)
assert list(example_signs) == [-1, -1]
phases = [loop_phase(stack, s) for s in (0, 1)]
assert all(abs(abs(p) - np.pi) < 1e-8 for p in phases)

# --- phase integral in a single-valued complex gauge
single = np.exp(0.5j * phi[:-1])[:, None] * low[:-1]
diff = (np.roll(single, -1, axis=0) - np.roll(single, 1, axis=0)) / 2
gamma_gauge = np.sum(1j * np.sum(single.conj() * diff, axis=1)).real
assert abs(gamma_gauge + np.pi) < 1e-3

# --- imaginary coupling delta moves the phase away from pi
dphi = G * H_C * RADIUS**2 / W**2           # d(phi)/d(theta)


def phase_deficit(delta):
    return np.pi * np.mean(delta / np.sqrt(W**2 + delta**2) * dphi)


delta_field = const.physical_constants['Bohr magneton in eV/T'][0] * 1.0
for delta in (0.05, delta_field):
    direct = np.pi - abs(loop_phase(two_state(A, B, 0.0, delta)))
    assert abs(direct / phase_deficit(delta) - 1) < 0.01


# --- time-dependent Schroedinger equation for a driven loop
def drive(period, steps):
    """Start in the lower state; return residual phase, final and peak
    upper-state population. The mean energy gives only a common phase."""
    dt = period / steps
    up, dn, dyn, peak = 0j, 1 + 0j, 0.0, 0.0
    for k in range(steps):
        t = 2 * math.pi * (k + 0.5) / steps
        a, b = G * RADIUS * math.cos(t), H_C * RADIUS * math.sin(t)
        w = math.hypot(a, b)
        c, s = math.cos(w * dt / HBAR), math.sin(w * dt / HBAR) / w
        up, dn = (c * up - 1j * s * (a * up + b * dn),
                  c * dn - 1j * s * (b * up - a * dn))
        dyn += w * dt / HBAR
        spin = a * (abs(up)**2 - abs(dn)**2) + 2 * b * (up.conjugate() * dn).real
        peak = max(peak, 0.5 * (1 + spin / w))
    return cmath.phase(-dn * cmath.exp(-1j * dyn)), abs(up)**2, peak


slow = []
for period in (4000.0, 8000.0):
    residual, final_up, _ = drive(period, int(10 * period))
    predicted = (2 * np.pi * HBAR / period) * 2 * np.pi * np.mean(
        (dphi / 2)**2 / (2 * W))
    assert final_up < 1e-4
    assert abs(residual / predicted - 1) < 0.03   # next order in 1/period
    slow.append((period, residual, predicted))

mass = const.m_p + const.m_e
kinetic = 0.1                                # eV, rough zero-point size
speed = math.sqrt(2 * kinetic * const.e / mass) * 1e-6   # nm/fs
fast_period = 2 * np.pi * RADIUS / speed
_, fast_up, fast_peak = drive(fast_period, 20000)

# --- vibronic levels of the circular cone, energies in vibrational quanta
nmax, kappa = 32, 4.0
low_op = np.diag(np.sqrt(np.arange(1, nmax + 1)), 1)
q = (low_op + low_op.T) / math.sqrt(2)
one = np.eye(nmax + 1)
quanta = np.add.outer(np.arange(nmax + 1), np.arange(nmax + 1)).ravel()
keep = np.where(quanta <= nmax)[0]
qx = np.kron(q, one)[np.ix_(keep, keep)]
qy = np.kron(one, q)[np.ix_(keep, keep)]
h0 = np.diag(quanta[keep] + 1.0)
vib = np.block([[h0 + kappa * qx, kappa * qy], [kappa * qy, h0 - kappa * qx]])
lev = eigvalsh(vib, subset_by_index=[0, 5])
assert np.max(np.abs(lev[1::2] - lev[::2])) < 1e-8
ratio = (lev[4] - lev[0]) / (lev[2] - lev[0])
assert abs(ratio - 3) < 0.15                 # finite trough radius

# --- neglected curvature: A = G x + Q y^2, B = (H_C + K x) y
Q, K = -100.0, -50.0                         # eV/nm^2, rough
x2 = -H_C / K
y2 = math.sqrt(-G * x2 / Q)


def curved_signs(x0, y0, r):
    u, v = circle(x0, y0, r)
    return loop_signs(two_state(G * u + Q * v**2, (H_C + K * u) * v))


one_in = curved_signs(0, 0, RADIUS)
two_in = curved_signs(x2 / 2, y2 / 2, 0.11)
three_in = curved_signs(0.07, 0, 0.20)
assert list(one_in) == [-1, -1]
assert list(two_in) == [1, 1]
assert list(three_in) == [-1, -1]

# --- neglected third state, coupled equally to both diabatic states
GAP3, C3 = 1.0, 0.1                          # eV, rough


def three_state(u, v):
    return np.array([[G * u, H_C * v, C3], [H_C * v, -G * u, C3],
                     [C3, C3, GAP3]])


def lower_gap(p):
    e = np.linalg.eigvalsh(three_state(p[0], p[1]))
    return e[1] - e[0]


fit = minimize(lower_gap, [0.0, 0.0], method='Nelder-Mead',
               options=dict(xatol=1e-9, fatol=1e-10, maxiter=2000))
shift = math.hypot(*fit.x)
assert fit.fun < 1e-6
assert abs(shift / (C3**2 / (GAP3 * H_C)) - 1) < 0.05
third = loop_signs(np.array([three_state(u, v) for u, v in zip(x, y)]))
assert list(third) == [-1, -1, 1]

# --- barrier factor below the crossing, along y = 0; not a transfer probability,
# which is zero on this line because the diabatic coupling vanishes there
photon = const.h * const.c / (248e-9 * const.e)
short = E_CROSS - photon
left, right = -short / (G + MEAN_SLOPE), short / (G - MEAN_SLOPE)


def decay(u):
    barrier = max(short + MEAN_SLOPE * u - G * abs(u), 0.0)
    return math.sqrt(2 * mass * barrier * const.e) / const.hbar * 1e-9


exponent = 2 * (quad(decay, left, 0)[0] + quad(decay, 0, right)[0])
closed = 4 / 3 * (right - left) * decay(0.0)
assert abs(exponent / closed - 1) < 1e-6

print(f"crossing energy: {E_CROSS:.2f} eV")
print(f"mean slope: {MEAN_SLOPE:.1f} eV/nm")
print(f"half-difference slope: {G:.1f} eV/nm")
print(f"coupling slope: {H_C:.1f} eV/nm")
print(f"loop radius: {RADIUS:.3f} nm")
print("theta deg | phi deg | gap eV | lower state c1, c2")
for k in (0, N // 8, N // 4, N // 2, 3 * N // 4, N):
    c1, c2 = low[k] + 0.0
    print(f"{360 * k / N:5.0f} | {np.degrees(phi[k]):7.2f} | "
          f"{2 * W[k % N]:.4f} | {c1:+.4f}, {c2:+.4f}")
print("signs after loop, lower and upper:", *example_signs)
print(f"geometric phase, size, lower: {abs(phases[0]):.6f} rad")
print(f"geometric phase, size, upper: {abs(phases[1]):.6f} rad")
print(f"phase integral, single-valued gauge: {gamma_gauge:.4f} rad")
print("random linear cones tested, all reversed:", tested)
print("signs, non-circular loop:", *wavy_signs)
print("signs, loop beside the cone:", *outside)
print("signs, quadratic touching:", *touching)
print("signs, five states, energy order:", *five)
for period, residual, predicted in slow:
    print(f"driven loop {period:.0f} fs: phase beyond pi {residual:.5f} rad, "
          f"formula {predicted:.5f} rad")
print(f"vibronic coupling, circular cone: {kappa:.1f} quanta")
print("vibronic doublets:", *[f"{e:.5f}" for e in lev[::2]], "quanta")
print(f"ratio of first two excitations: {ratio:.3f}")
print(f"phase deficit for 0.05 eV imaginary term: {phase_deficit(0.05):.4f} rad")
print(f"imaginary term, 1 Bohr magneton in 1 T: {delta_field:.3e} eV")
print(f"phase deficit in 1 T: {phase_deficit(delta_field):.3e} rad")
print(f"curvatures Q, K: {Q:.0f}, {K:.0f} eV/nm^2")
print(f"curvature terms at loop radius: {abs(Q) * RADIUS**2:.3f} eV (Q), "
      f"{abs(K) * RADIUS**2 / 2:.3f} eV (K, largest)")
print(f"other intersections: x = {x2:.3f} nm, y = +/-{y2:.3f} nm")
print(f"their distance from the first: {math.hypot(x2, y2):.3f} nm")
print("lower-state sign, 1, 2, 3 enclosed:", one_in[0], two_in[0], three_in[0])
print(f"third state: gap {GAP3:.1f} eV, coupling {C3:.1f} eV")
print(f"intersection shift by third state: {shift:.5f} nm")
print("signs with third state:", *third)
print(f"H kinetic energy: {kinetic:.2f} eV, speed {speed:.5f} nm/fs")
print(f"loop time at this speed: {fast_period:.1f} fs")
print(f"upper population after loop: {fast_up:.3f}, peak {fast_peak:.3f}")
print(f"thermal energy at 300 K: {const.k * 300 / const.e:.4f} eV")
print(f"248 nm photon: {photon:.3f} eV, below crossing by {short:.3f} eV")
print(f"barrier width: {right - left:.4f} nm")
print(f"tunnelling exponent: {exponent:.2f}, factor {math.exp(-exponent):.2e}")
print("finished without a failed check")
```

Printed output:

```
crossing energy: 5.30 eV
mean slope: 5.0 eV/nm
half-difference slope: 20.0 eV/nm
coupling slope: 5.0 eV/nm
loop radius: 0.020 nm
theta deg | phi deg | gap eV | lower state c1, c2
    0 |    0.00 | 0.8000 | +0.0000, +1.0000
   45 |   14.04 | 0.5831 | -0.1222, +0.9925
   90 |   90.00 | 0.2000 | -0.7071, +0.7071
  180 |  180.00 | 0.8000 | -1.0000, +0.0000
  270 |  270.00 | 0.2000 | -0.7071, -0.7071
  360 |  360.00 | 0.8000 | +0.0000, -1.0000
signs after loop, lower and upper: -1 -1
geometric phase, size, lower: 3.141593 rad
geometric phase, size, upper: 3.141593 rad
phase integral, single-valued gauge: -3.1416 rad
random linear cones tested, all reversed: 20
signs, non-circular loop: -1 -1
signs, loop beside the cone: 1 1
signs, quadratic touching: 1 1
signs, five states, energy order: 1 -1 -1 1 1
driven loop 4000 fs: phase beyond pi 0.01450 rad, formula 0.01450 rad
driven loop 8000 fs: phase beyond pi 0.00725 rad, formula 0.00725 rad
vibronic coupling, circular cone: 4.0 quanta
vibronic doublets: -7.49133 -7.42289 -7.29027 quanta
ratio of first two excitations: 2.938
phase deficit for 0.05 eV imaginary term: 0.9957 rad
imaginary term, 1 Bohr magneton in 1 T: 5.788e-05 eV
phase deficit in 1 T: 1.241e-03 rad
curvatures Q, K: -100, -50 eV/nm^2
curvature terms at loop radius: 0.040 eV (Q), 0.010 eV (K, largest)
other intersections: x = 0.100 nm, y = +/-0.141 nm
their distance from the first: 0.173 nm
lower-state sign, 1, 2, 3 enclosed: -1 1 -1
third state: gap 1.0 eV, coupling 0.1 eV
intersection shift by third state: 0.00198 nm
signs with third state: -1 -1 1
H kinetic energy: 0.10 eV, speed 0.00438 nm/fs
loop time at this speed: 28.7 fs
upper population after loop: 0.925, peak 0.995
thermal energy at 300 K: 0.0259 eV
248 nm photon: 4.999 eV, below crossing by 0.301 eV
barrier width: 0.0321 nm
tunnelling exponent: 5.15, factor 5.81e-03
finished without a failed check
```
